# Localization lengths from complex eigenvalues of an asymmetric disordered ring: test program

```python
# Result under test: on a ring of N sites (N even) with hopping -t*exp(+g)
# one way and -t*exp(-g) the other, neighbouring levels merge and turn complex at
#   sinh(N*g_c/2)^2 = max over the gap of prod_j |E - E_j| / (4 t^N),
# and g_c tends to gamma = a/xi for large N.
# E_j: energies at g=0; xi: amplitude localization length; a: site spacing;
# W: full width of the uniform site-energy distribution; energies in eV.
import numpy as np
from scipy import constants as const

t = 1.0
a = 3.0
W = 3.0
rng = np.random.default_rng(2024)


def ring(site, g=0.0, hop=t):
    n = len(site)
    h = np.diag(np.asarray(site, dtype=float))
    i = np.arange(n)
    j = (i + 1) % n
    h[j, i] = -hop * np.exp(g)
    h[i, j] = -hop * np.exp(-g)
    return h


def thresholds(levels):
    """Merging energies and thresholds of all pairs, from g=0 levels."""
    n = len(levels)
    lo = levels[1:n - 2:2].copy()
    hi = levels[2:n - 1:2].copy()
    for _ in range(42):
        mid = 0.5 * (lo + hi)
        slope = np.sum(1.0 / (mid[:, None] - levels[None, :]), axis=1)
        lo = np.where(slope > 0, mid, lo)
        hi = np.where(slope > 0, hi, mid)
    top = 0.5 * (lo + hi)
    logsum = np.sum(np.log(np.abs(top[:, None] - levels) / t), axis=1)
    return top, 2.0 / n * np.arcsinh(0.5 * np.exp(0.5 * logsum)), logsum


def lyapunov(energies, width, spread=0.0, chains=300, steps=2000, burn=200):
    """Growth rate per site from the ratio psi(n+1)/psi(n)."""
    energies = np.atleast_1d(energies).astype(float)
    ratio = np.ones((len(energies), chains))
    old = np.full(chains, t)
    total = np.zeros_like(ratio)
    for n in range(steps + burn):
        eps = width * (rng.random(chains) - 0.5)
        new = t * (1 + spread * (2 * rng.random(chains) - 1))
        ratio = (eps - energies[:, None] - old / ratio) / new
        if n >= burn:
            total += np.log(np.abs(ratio))
        old = new
    return total.mean(axis=1) / steps


def bar_exponent(m, steps=20000, every=5):
    """Smallest growth rate at E=0 of an m by m bundle of coupled chains."""
    line = np.diag(np.ones(m - 1), 1) + np.diag(np.ones(m - 1), -1)
    cross = -t * (np.kron(line, np.eye(m)) + np.kron(np.eye(m), line))
    c = m * m
    now, before = np.eye(c), np.zeros((c, c))
    logs, used = np.zeros(c), 0
    for n in range(1, steps + 1):
        eps = W * (rng.random(c) - 0.5)
        now, before = (cross @ now + eps[:, None] * now) / t - before, now
        if n % every == 0:
            q, r = np.linalg.qr(np.vstack([now, before]))
            now, before = q[:c], q[c:]
            if n > 500:
                logs += np.log(np.abs(np.diag(r)))
                used += every
    return np.min(logs / used)


# Determinant identity, with a hopping different from one
site6, hop6, g6, e6 = rng.normal(size=6), 1.3, 0.37, 0.41
difference = (np.linalg.det(e6 * np.eye(6) - ring(site6, g6, hop6))
              - np.linalg.det(e6 * np.eye(6) - ring(site6, 0.0, hop6)))
assert abs(difference + 2 * hop6**6 * (np.cosh(6 * g6) - 1)) < 1e-9

mass = const.hbar**2 / (2 * t * const.e * (a * 1e-10)**2) / const.m_e
print(f"hopping t = {t:.1f} eV, spacing a = {a:.1f} angstrom")
print(f"disorder width W = {W:.1f} eV, rms = {W/np.sqrt(12):.3f} eV")
print(f"band-edge mass of clean chain = {mass:.3f} electron masses")

# One ring followed by direct non-Hermitian diagonalization
N = 120
site = W * (rng.random(N) - 0.5)
levels = np.linalg.eigvalsh(ring(site))
top, gc, logsum = thresholds(levels)


def complex_count(g):
    return int(np.sum(np.abs(np.linalg.eigvals(ring(site, g)).imag) > 1e-8))


low, high = 0.0, 0.5
assert complex_count(low) == 0 and complex_count(high) > 0
for _ in range(28):
    middle = 0.5 * (low + high)
    if complex_count(middle) > 0:
        high = middle
    else:
        low = middle
first = int(np.argmin(gc))
assert abs(high - gc[first]) < 1e-6
print(f"single ring: N = {N} sites, {len(gc)} pairs")
print(f"first pair: E = {levels[2*first+1]:.6f}, "
      f"{levels[2*first+2]:.6f} eV")
print(f"  merging energy from g=0 levels = {top[first]:.6f} eV")
print(f"  sum of ln(|E*-E_j|/t) = {logsum[first]:.4f}")
print(f"  g_c from g=0 levels = {gc[first]:.6f}")
print(f"  g_c by direct sweep = {high:.6f}")
print(f"  a/g_c of first pair = {a/gc[first]:.1f} angstrom")

ordered = np.sort(gc)
for part in (0.1, 0.3, 0.5, 0.7):
    k = int(part * len(gc))
    near = np.arange(max(0, k - 3), k + 4)
    k = near[np.argmax(ordered[near + 1] - ordered[near])]
    g = 0.5 * (ordered[k] + ordered[k + 1])
    count = complex_count(g)
    assert count == 2 * (k + 1)
    print(f"  g = {g:.4f}: {count} complex levels by direct sweep")

pair = int(np.argsort(gc)[len(gc) // 2])
j = 2 * pair + 1
g_half = 0.5 * gc[pair]
others = np.delete(levels, j)
predicted = 4 * t * np.sinh(N * g_half / 2)**2 / np.prod((levels[j] - others) / t)
moved = np.linalg.eigvals(ring(site, g_half))
shift = (moved[np.argmin(np.abs(moved - levels[j]))] - levels[j]).real
assert abs(shift / predicted - 1) < 0.05  # first-order formula
print(f"median pair: g_c = {gc[pair]:.4f}, level {levels[j]:.4f} eV")
print(f"  shift at g_c/2: direct {shift:.3e}, formula {predicted:.3e} eV")

# Lowest level: depinning without a complex energy
V = -1.0
impurity = np.zeros(100)
impurity[50] = V
gamma_imp = np.arcsinh(abs(V) / (2 * t))
print(f"impurity V = {V:.1f} eV: gamma = {gamma_imp:.4f}")
for g in (0.3, 0.7):
    values = np.linalg.eigvals(ring(impurity, g))
    lowest = values[np.argmin(values.real)]
    limit = -np.sqrt(V**2 + 4*t**2) if g < gamma_imp else -2*t*np.cosh(g)
    assert abs(lowest.imag) < 1e-8
    # above depinning the finite ring has an offset of order 1/N
    assert abs(lowest.real - limit) < (1e-6 if g < gamma_imp else 0.03)
    print(f"  g = {g:.1f}: lowest {lowest.real:.4f}, limit {limit:.4f} eV")

# Ensembles compared with an independent transfer recursion
grid = np.linspace(0.0, 3.6, 37)
gamma_grid = lyapunov(grid, W)
spreads = {}
print("window |E| < 0.5 eV, thresholds against ring size:")
for size, rings in ((100, 96), (200, 48), (400, 24), (800, 12)):
    energies, values, decays, inside = [], [], [], 0
    for _ in range(rings):
        h = ring(W * (rng.random(size) - 0.5))
        if size == 800:
            lev, vec = np.linalg.eigh(h)
            chosen = np.where(np.abs(lev) < 0.5)[0]
            inside += len(chosen)
            centre = np.argmax(np.abs(vec[:, chosen]), axis=0)
            for sign in (-1, 1):
                means = []
                for start in (40, 120):
                    d = np.arange(start, start + 20)[:, None]
                    amp = np.abs(vec[(centre + sign * d) % size, chosen])
                    means.append(np.mean(np.log(amp + 1e-300)))
                decays.append((means[0] - means[1]) / 80)
        else:
            lev = np.linalg.eigvalsh(h)
        e_star, g_star, _ = thresholds(lev)
        energies.append(e_star)
        values.append(g_star)
    energies, values = np.concatenate(energies), np.concatenate(values)
    mid_band = np.abs(energies) < 0.5
    spreads[size] = np.std(values[mid_band])
    print(f"  N = {size}: mean g_c = {np.mean(values[mid_band]):.4f}, "
          f"spread = {spreads[size]:.4f}")
assert spreads[800] < 0.7 * spreads[100]

print("N = 800 rings against transfer recursion:")
for left, right in ((-0.5, 0.5), (-1.5, -0.5), (-2.5, -1.5)):
    pick = (energies > left) & (energies < right)
    mean_g = np.mean(values[pick])
    mean_gamma = np.mean(np.interp(np.abs(energies[pick]), grid, gamma_grid))
    # finite sample noise of a few percent plus an offset of order 1/N
    assert abs(mean_g / mean_gamma - 1) < 0.10
    print(f"  E {left:.1f} to {right:.1f} eV: g_c {mean_g:.4f}, "
          f"gamma {mean_gamma:.4f}")
    print(f"    xi = a/g_c = {a/mean_g:.1f} angstrom = {a/mean_g/10:.2f} nm")
    if left == -0.5:
        xi, gamma_mid = a / mean_g, mean_gamma
decay = np.mean(decays)
assert abs(decay / gamma_mid - 1) < 0.15  # finite range and sample noise
print(f"  eigenvector decay, |E| < 0.5 eV: {decay:.4f} per site")

# Edge between complex and real levels at fixed asymmetry
g_edge = 0.15
number = int(np.sum(values < g_edge))
edge_rings = np.sort(np.abs(energies))[number]
outer = grid >= 0.5
edge_gamma = np.interp(g_edge, gamma_grid[outer], grid[outer])
assert abs(edge_rings - edge_gamma) < 0.2  # edge is smeared on finite rings
print(f"g = {g_edge:.2f}: complex-real edge |E| = {edge_rings:.3f} eV (rings)")
print(f"  solution of gamma(E) = g: {edge_gamma:.3f} eV")

# Size of effects left out of the single chain
print("neglected effects, at E = 0 unless stated:")
bars = {m: bar_exponent(m) for m in (1, 2, 3)}
assert abs(bars[1] / gamma_grid[0] - 1) < 0.12  # finite bar length
assert bars[3] < 0.5 * bars[1]
for m in bars:
    print(f"  {m}x{m} coupled chains: xi = {a/bars[m]:.0f} angstrom")
random_hop = lyapunov(0.0, W, spread=0.2)[0]
weak = lyapunov(0.0, 1.0)[0]
print(f"  hopping random within 20%: xi = {a/random_hop:.1f} angstrom")
print(f"  weaker disorder W = 1 eV: xi = {a/weak:.0f} angstrom")
density = inside / (12 * 800 * 1.0)
spacing = 1 / (density * xi / a)
thermal = const.k * 300 / const.e
drop = 0.1e8 * xi * 1e-10
print(f"  level spacing within xi, |E| < 0.5 eV: {spacing:.3f} eV")
print(f"  thermal energy at 300 K: {thermal:.4f} eV")
print(f"  energy drop over xi at 0.1 MV/cm: {drop:.4f} eV")
print("OK")
```

Running it gives:

```
hopping t = 1.0 eV, spacing a = 3.0 angstrom
disorder width W = 3.0 eV, rms = 0.866 eV
band-edge mass of clean chain = 0.423 electron masses
single ring: N = 120 sites, 59 pairs
first pair: E = -1.059844, -1.056235 eV
  merging energy from g=0 levels = -1.058100 eV
  sum of ln(|E*-E_j|/t) = 7.5449
  g_c from g=0 levels = 0.062883
  g_c by direct sweep = 0.062883
  a/g_c of first pair = 47.7 angstrom
  g = 0.0903: 16 complex levels by direct sweep
  g = 0.1125: 42 complex levels by direct sweep
  g = 0.1246: 54 complex levels by direct sweep
  g = 0.2060: 78 complex levels by direct sweep
median pair: g_c = 0.1356, level -0.6510 eV
  shift at g_c/2: direct 3.235e-04, formula 3.369e-04 eV
impurity V = -1.0 eV: gamma = 0.4812
  g = 0.3: lowest -2.2361, limit -2.2361 eV
  g = 0.7: lowest -2.5263, limit -2.5103 eV
window |E| < 0.5 eV, thresholds against ring size:
  N = 100: mean g_c = 0.0859, spread = 0.0314
  N = 200: mean g_c = 0.0844, spread = 0.0214
  N = 400: mean g_c = 0.0848, spread = 0.0166
  N = 800: mean g_c = 0.0866, spread = 0.0101
N = 800 rings against transfer recursion:
  E -0.5 to 0.5 eV: g_c 0.0866, gamma 0.0908
    xi = a/g_c = 34.6 angstrom = 3.46 nm
  E -1.5 to -0.5 eV: g_c 0.1296, gamma 0.1318
    xi = a/g_c = 23.2 angstrom = 2.32 nm
  E -2.5 to -1.5 eV: g_c 0.2950, gamma 0.2985
    xi = a/g_c = 10.2 angstrom = 1.02 nm
  eigenvector decay, |E| < 0.5 eV: 0.0900 per site
g = 0.15: complex-real edge |E| = 1.301 eV (rings)
  solution of gamma(E) = g: 1.240 eV
neglected effects, at E = 0 unless stated:
  1x1 coupled chains: xi = 35 angstrom
  2x2 coupled chains: xi = 45 angstrom
  3x3 coupled chains: xi = 104 angstrom
  hopping random within 20%: xi = 30.8 angstrom
  weaker disorder W = 1 eV: xi = 313 angstrom
  level spacing within xi, |E| < 0.5 eV: 0.533 eV
  thermal energy at 300 K: 0.0259 eV
  energy drop over xi at 0.1 MV/cm: 0.0346 eV
OK
```
